# Why trapped carriers in an exponential tail obey D/μ → kT₀/e: a numerical check

```python
# Result under test: for electrons in an exponential trap tail
#   g(E) = (Nt/kT0) exp(E/kT0), E < 0 (band edge at 0), with T0 > T,
# the ratio D/mu tends to kT0/e at low filling.
# D: chemical diffusivity of the total density n; mu: conductivity/(e n).
# a = T/T0; eta = Fermi level/kT; nu = Nc/Nt (band over tail density).
# Reduced energies are in units of kT; the example uses eV, cm, s, K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def filling(eta, a, nu=0.0, depth=None):
    """Total density over Nt, by quadrature of the Fermi occupation."""
    low = eta - 90.0 if depth is None else -depth

    def integrand(e):
        return a * np.exp(a * e) * expit(eta - e)
    opts = dict(epsabs=0.0, epsrel=1e-11, limit=300)
    return (quad(integrand, low, eta, **opts)[0]
            + quad(integrand, eta, 0.0, **opts)[0] + nu * np.exp(eta))


def einstein(eta, a, nu=0.0, depth=None, h=1e-3):
    """n/(dn/d eta) = e D/(mu kT), derivative by finite difference."""
    slope = (filling(eta + h, a, nu, depth)
             - filling(eta - h, a, nu, depth)) / (2 * h)
    return filling(eta, a, nu, depth) / slope


def hopping_chain(eta, a, sites=200, theta=0.02):
    """e D/(mu kT) of a periodic disordered chain with exclusion.
    D: decay of the slowest Bloch mode. mu: current in a weak force."""
    u = (np.arange(sites) + 0.5) / sites
    energy = np.random.default_rng(5).permutation(np.log(u) / a)
    f = expit(eta - energy)
    fn = np.roll(f, -1)
    step = np.roll(energy, -1) - energy

    def current(force):
        right, left = expit(-(step - force)), expit(step - force)
        return right * f * (1 - fn) - left * fn * (1 - f)
    right, left = expit(-step), expit(step)
    p = right * (1 - fn) + left * fn
    q = right * f + left * (1 - f)
    idx = np.arange(sites)

    def bond_matrix(phase):
        b = np.zeros((sites, sites), dtype=complex)
        b[idx, idx] = p
        b[idx[:-1], idx[1:]] = -q[:-1]
        b[-1, 0] = -q[-1] * phase
        return b
    phase = np.exp(1j * theta)
    shift = np.eye(sites, k=-1, dtype=complex)
    shift[0, -1] = np.conj(phase)
    rates = np.linalg.eigvals((np.eye(sites) - shift) @ bond_matrix(phase))
    diffusivity = np.min(np.abs(rates)) / (theta / sites) ** 2
    # weak force: uniform current, fixed number of carriers
    h = 1e-4
    drive = (current(h) - current(-h)) / (2 * h)
    system = np.zeros((sites + 1, sites + 1))
    system[:sites, :sites] = bond_matrix(1.0).real
    system[:sites, -1] = -1.0
    system[-1, :sites] = 1.0
    response = np.linalg.solve(system, np.append(-drive, 0.0))
    mobility = response[-1] / np.mean(f)
    return diffusivity / mobility


def trapping_kinetics(eta, a, nu, x, levels=600):
    """e D/(mu kT) from the slowest mode of the linearised equations for
    free carriers that diffuse and are captured and released.
    x: expected decay rate over (capture coefficient * free density)."""
    width = 60.0 / levels
    e = -60.0 + width * (np.arange(levels) + 0.5)
    traps = a * np.exp(a * e) * width
    free = nu * np.exp(eta)
    total = free + np.sum(traps * expit(eta - e))
    capture = traps * expit(e - eta)
    relax = free + nu * np.exp(e)
    k2 = x * total * a
    m = np.diag(np.append(k2 + capture.sum(), relax))
    m[0, 1:] = m[1:, 0] = -np.sqrt(capture * relax)
    slow = np.linalg.eigvalsh(m)[0]
    return (slow / k2) / (free / total)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- inputs of the example (round values, rough HfO2 regime) ------
T, T_HOT, T0 = 300.0, 400.0, 700.0
NT, N = 1e20, 1e17                    # cm^-3
MASS, EPS_R, EPS_OPT = 1.0, 20.0, 4.0
MU0, CAPTURE = 1.0, 1e-8              # cm2/Vs, cm3/s
FILM, DROP, CUT = 10e-7, 0.020, 0.60  # cm, V, eV
kB = sc.k / sc.e                      # eV/K
kT, kT0, a = kB * T, kB * T0, T / T0


def band_density(temp):
    return 2 * (MASS * sc.m_e * sc.k * temp
                / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6


def fermi(density, temp):
    r, nu_t = temp / T0, band_density(temp) / NT
    return brentq(lambda y: np.log(filling(y, r, nu_t) * NT / density),
                  -60.0, -0.5, xtol=1e-11)


# ---------- tests of the general statements -----------------------------
prefactor = np.pi * a / np.sin(np.pi * a)
numeric_prefactor = filling(-25.0, a) / np.exp(-25.0 * a)
assert abs(numeric_prefactor / prefactor - 1) < 1e-5
assert abs(a * einstein(-25.0, a) - 1) < 1e-5

corrections = []
for nu_test in (0.25, 3.0):
    measured = a * einstein(-14.0, a, nu_test) - 1
    formula = ((1 - nu_test * (1 - a) / a) / prefactor
               * np.exp(-14.0 * (1 - a)))
    # the next order is smaller by roughly exp(-14(1-a))
    assert abs(measured / formula - 1) < 0.01
    corrections.append((measured, formula))
assert corrections[0][0] > 0 > corrections[1][0]

steep = einstein(-20.0, 1.5)          # tail steeper than kT: T0 < T
assert abs(steep - 1) < 1e-3

chain = hopping_chain(-5.0, a)
chain_expected = einstein(-5.0, a)
assert abs(chain / chain_expected - 1) < 0.01

slow_mode = trapping_kinetics(-8.0, a, 0.25, 1e-3)
slow_expected = einstein(-8.0, a, 0.25)
fast_mode = trapping_kinetics(-8.0, a, 0.25, 1.0)
assert abs(slow_mode / slow_expected - 1) < 2e-3
assert fast_mode < 0.85 * slow_mode

# ---------- worked example ----------------------------------------------
nc = band_density(T)
nu = nc / NT
eta = fermi(N, T)
free = nc * np.exp(eta)
ratio = kT * einstein(eta, a, nu)
eta_hot = fermi(N, T_HOT)
ratio_hot = kB * T_HOT * einstein(eta_hot, T_HOT / T0,
                                  band_density(T_HOT) / NT)
assert abs(ratio / kT0 - 1) < 1e-3
assert abs(ratio_hot / kT0 - 1) < 0.01
mu = MU0 * free / N
D = mu * ratio
field = DROP / FILM                   # V/cm
far = eta - DROP / kT
total_fall = filling(far, a, nu) / filling(eta, a, nu)
free_fall = np.exp(far - eta)
assert abs(total_fall - np.exp(-DROP / kT0)) < 1e-3

# ---------- neglected effects: estimates for the film or for bulk oxide --
eps = EPS_R * sc.epsilon_0 / 100      # F/cm
coulomb = sc.e / (4 * np.pi * eps)    # eV cm
spacing = NT ** (-1 / 3)
cut_ratio = kT * einstein(eta, a, nu, depth=CUT / kT)
screening = np.sqrt(eps * ratio / (sc.e * N))
space_charge = sc.e * N * FILM**2 / (8 * eps)
poole = np.sqrt(sc.e * field * 100 / (np.pi * EPS_OPT * sc.epsilon_0))
decay = np.sqrt(2 * MASS * sc.m_e * -eta * kT * sc.e) / sc.hbar / 100
local_length = np.sqrt(MU0 * kT0 / (CAPTURE * N))

show("Lattice temperature T", T, "K")
show("Tail temperature T0", T0, "K")
show("T/T0", a)
show("kT", kT * 1e3, "meV")
show("kT0", kT0 * 1e3, "meV")
show("Tail density Nt", NT, "cm^-3")
show("Electron density n", N, "cm^-3")
show("Band mass", MASS, "m_e")
show("Band density Nc at T", nc, "cm^-3")
show("Prefactor C, formula", prefactor)
show("Prefactor C, quadrature", numeric_prefactor)
for nu_test, (got, want) in zip((0.25, 3.0), corrections):
    print(f"Correction at eta=-14, Nc/Nt={nu_test}: quadrature "
          f"{got:.4e}, formula {want:.4e}")
show("T/T0=1.5, eta=-20: eD/(mu kT)", steep)
show("Hopping chain, eta=-5: eD/(mu kT)", chain)
show("Same from n/(dn/d eta)", chain_expected)
show("Trapping kinetics, long wave, eta=-8: eD/(mu kT)", slow_mode)
show("Same from n/(dn/d eta)", slow_expected)
show("Trapping kinetics, short wave (x=1), slowest mode: apparent eD/(mu kT)",
     fast_mode)
show("Fermi level from band edge", eta * kT, "eV")
show("Free density", free, "cm^-3")
show("Free mobility", MU0, "cm2/Vs")
show("Mean mobility mu", mu, "cm2/Vs")
show("Diffusivity D", D, "cm2/s")
show("D/mu at 300 K", ratio * 1e3, "mV")
show("D/mu over kT/e at 300 K", ratio / kT)
show("D/mu at 400 K", ratio_hot * 1e3, "mV")
show("kT/e at 400 K", kB * T_HOT * 1e3, "mV")
for part in (1e-1, 1e-2, 1e-3):
    value = kT * einstein(fermi(part * NT, T), a, nu)
    show(f"D/mu at n/Nt={part:g}, 300 K", value * 1e3, "mV")
show("Film thickness", FILM * 1e7, "nm")
show("Potential drop", DROP * 1e3, "mV")
show("Field", field * 1e-6, "MV/cm")
show("Zero current: total density, far/near face", total_fall)
show("exp(-eV/kT0)", np.exp(-DROP / kT0))
show("Zero current: free density, far/near face", free_fall)
show("Relative permittivity", EPS_R)
show("Screening length with D/mu", screening * 1e7, "nm")
show("Space-charge potential at mid-film", space_charge * 1e3, "mV")
show(f"D/mu if tail ends {CUT:g} eV deep, same Fermi level",
     cut_ratio * 1e3, "mV")
show("Coulomb energy at electron spacing, bulk without electrodes",
     coulomb * N ** (1 / 3) * 1e3, "meV")
show("Image energy 1 nm from electrode", coulomb / 4e-7 * 1e3, "meV")
show("Trap spacing Nt^(-1/3)", spacing * 1e7, "nm")
show("Field energy per trap spacing over kT", field * spacing / kT)
show("Same at 1 MV/cm", 1e6 * spacing / kT)
show(f"Poole-Frenkel lowering, thick oxide only, optical permittivity {EPS_OPT:g}",
     poole * 1e3, "meV")
show("Tunnel factor over one trap spacing, using band mass",
     np.exp(-2 * decay * spacing))
show("Thermal factor exp(eta)", np.exp(eta))
show("Electrons under a 100 nm x 100 nm gate", N * FILM * 1e-10)
show("Capture coefficient", CAPTURE, "cm3/s")
show("Trap equilibration time", 1e6 / (CAPTURE * free), "us")
show("Diffusion time of film L^2/(pi^2 D)",
     FILM**2 / (np.pi**2 * D) * 1e6, "us")
show("Local-equilibrium length", local_length * 1e7, "nm")
print("PASS")
```

It prints:

```
Lattice temperature T: 300 K
Tail temperature T0: 700 K
T/T0: 0.42857
kT: 25.852 meV
kT0: 60.321 meV
Tail density Nt: 1e+20 cm^-3
Electron density n: 1e+17 cm^-3
Band mass: 1 m_e
Band density Nc at T: 2.5094e+19 cm^-3
Prefactor C, formula: 1.381
Prefactor C, quadrature: 1.381
Correction at eta=-14, Nc/Nt=0.25: quadrature 1.6195e-04, formula 1.6194e-04
Correction at eta=-14, Nc/Nt=3.0: quadrature -7.2783e-04, formula -7.2873e-04
T/T0=1.5, eta=-20: eD/(mu kT): 1
Hopping chain, eta=-5: eD/(mu kT): 2.4372
Same from n/(dn/d eta): 2.4372
Trapping kinetics, long wave, eta=-8: eD/(mu kT): 2.3444
Same from n/(dn/d eta): 2.3451
Trapping kinetics, short wave (x=1), slowest mode: apparent eD/(mu kT): 1.704
Fermi level from band edge: -0.43616 eV
Free density: 1.1816e+12 cm^-3
Free mobility: 1 cm2/Vs
Mean mobility mu: 1.1816e-05 cm2/Vs
Diffusivity D: 7.1276e-07 cm2/s
D/mu at 300 K: 60.323 mV
D/mu over kT/e at 300 K: 2.3334
D/mu at 400 K: 60.404 mV
kT/e at 400 K: 34.469 mV
D/mu at n/Nt=0.1, 300 K: 61.232 mV
D/mu at n/Nt=0.01, 300 K: 60.362 mV
D/mu at n/Nt=0.001, 300 K: 60.323 mV
Film thickness: 10 nm
Potential drop: 20 mV
Field: 0.02 MV/cm
Zero current: total density, far/near face: 0.71781
exp(-eV/kT0): 0.7178
Zero current: free density, far/near face: 0.46133
Relative permittivity: 20
Screening length with D/mu: 25.821 nm
Space-charge potential at mid-film: 1.1309 mV
D/mu if tail ends 0.6 eV deep, same Fermi level: 57.44 mV
Coulomb energy at electron spacing, bulk without electrodes: 3.3419 meV
Image energy 1 nm from electrode: 18 meV
Trap spacing Nt^(-1/3): 2.1544 nm
Field energy per trap spacing over kT: 0.16667
Same at 1 MV/cm: 8.3337
Poole-Frenkel lowering, thick oxide only, optical permittivity 4: 53.665 meV
Tunnel factor over one trap spacing, using band mass: 4.6611e-07
Thermal factor exp(eta): 4.7086e-08
Electrons under a 100 nm x 100 nm gate: 10
Capture coefficient: 1e-08 cm3/s
Trap equilibration time: 84.633 us
Diffusion time of film L^2/(pi^2 D): 0.14215 us
Local-equilibrium length: 77.667 nm
PASS
```
